# Repairing noisy view factors by symmetric diagonal scaling

## Three facets

Take a closed enclosure of three flat facets, infinitely long perpendicular to the page, with sides $a=(3,4,5)$ in arbitrary units. Let $F_{ij}$ be the fraction of the molecules leaving facet $i$ diffusely that next strike facet $j$. The exchange areas $X_{ij}=a_iF_{ij}$ obey

- reciprocity, $X_{ij}=X_{ji}$;
- closure, $\sum_jX_{ij}=a_i$, because every molecule lands somewhere.

A flat facet does not see itself, so $X_{ii}=0$. Closure then gives three equations for three unknowns:
$$X_{12}+X_{13}=a_1,\quad X_{12}+X_{23}=a_2,\quad X_{13}+X_{23}=a_3 .$$
Adding the first two and subtracting the third yields
$$X_{12}=\tfrac12(a_1+a_2-a_3)=1, \tag{1}$$
and likewise $X_{13}=2$, $X_{23}=3$.

Suppose a noisy calculation gave the symmetric matrix $G$ with $G_{12}=1.1$, $G_{13}=1.9$, $G_{23}=3.2$. Its row sums are $3.0,\,4.3,\,5.1$, so closure fails. Dividing each row by its sum restores closure, but the two values of the first link become
$$a_1F_{12}=3\,\frac{1.1}{3.0}=1.100,\qquad a_2F_{21}=4\,\frac{1.1}{4.3}=1.023,$$
and reciprocity is lost.

Instead, multiply row $i$ and column $i$ by the same positive number $d_i$, so that $X_{ij}=d_iG_{ij}d_j$. Symmetry survives, and closure forces the values 1, 2, 3. From $X_{12}X_{13}/X_{23}=d_1^2\,G_{12}G_{13}/G_{23}$,
$$d_1^2=\frac{1\cdot2}{3}\,\frac{3.2}{1.1\cdot1.9}=1.0207,\qquad d_1=1.0103 .$$
The other factors are $0.8998$ and $1.0419$. Three facets are special in that the constraints fix $X$ whatever the noise. With more facets, part of the noise remains.

## When a scaling exists

Let $G$ be a symmetric, nonnegative $N\times N$ matrix and $a_i>0$. Facets $i,j$ are linked if $G_{ij}>0$. We seek $d_i=e^{u_i}$ such that $X_{ij}=G_{ij}e^{u_i+u_j}$ has row sums $r_i=\sum_jX_{ij}$ equal to $a_i$.

**Statement.** A positive scaling exists if and only if some symmetric nonnegative matrix $X^*$, positive on the links of $G$ and zero elsewhere, has row sums $a$. The repaired $X$ is then unique.

Necessity is immediate, since $X$ itself is such a matrix. For sufficiency consider
$$\phi(u)=\tfrac12\sum_{ij}G_{ij}e^{u_i+u_j}-\sum_ia_iu_i. \tag{2}$$
Each $u_k$ enters the double sum once as a row and once as a column index, which cancels the factor $\tfrac12$:
$$\frac{\partial\phi}{\partial u_k}=r_k-a_k,\qquad \frac{\partial^2\phi}{\partial u_k\partial u_l}=X_{kl}+r_k\delta_{kl}. \tag{3}$$
The quadratic form of the Hessian is $\tfrac12\sum_{ij}X_{ij}(v_i+v_j)^2\ge0$. Thus $\phi$ is convex, and its minima are precisely the scalings sought.

Now insert $a_i=\sum_jX^*_{ij}$. By symmetry $\sum_ia_iu_i=\tfrac12\sum_{ij}X^*_{ij}(u_i+u_j)$, and with $s_{ij}=u_i+u_j$
$$\phi=\tfrac12\sum_{\rm links}\left[G_{ij}e^{s_{ij}}-X^*_{ij}s_{ij}\right].$$
Each bracket is strictly convex and tends to $+\infty$ for $s_{ij}\to\pm\infty$. Hence all $s_{ij}$ stay bounded wherever $\phi$ lies below a given value. The attainable $s$ form a linear, therefore closed, subspace, so the minimum is attained. Strict convexity makes $s$, and with it $X$, unique.

Two sets of factors giving the same $X$ differ by $w_i$ in $u_i$, with $w_i+w_j=0$ on every link. The sign of $w$ alternates along links, so a cycle with an odd number of links forces $w=0$. Only in a bipartite component, such as two facing plates, can one side be multiplied by $t$ and the other by $1/t$.

If $G$ has exactly the links of the true geometry, the true exchange matrix serves as $X^*$ and a scaling exists. If links are missing, existence must be checked. A linear programme does this: maximise $t$ subject to row sums $a$ and $X_{ij}\ge t$ on all links. A scaling exists if and only if the maximum is positive.

Row normalisation gives $Y_{ij}=a_iG_{ij}/g_i$ with $g_i=\sum_jG_{ij}$, and
$$Y_{ij}-Y_{ji}=G_{ij}\left(\frac{a_i}{g_i}-\frac{a_j}{g_j}\right). \tag{4}$$
It therefore preserves reciprocity if and only if $a_i/g_i$ is the same for all linked facets.

## What the repair minimises

Among symmetric nonnegative matrices $Y$ with row sums $a$ and no links outside those of $G$, the repaired $X$ is closest to $G$ in the divergence
$$K(Y|G)=\sum_{ij}\left[Y_{ij}\ln\frac{Y_{ij}}{G_{ij}}-Y_{ij}+G_{ij}\right].$$
To see this, write $\ln(Y/G)=\ln(Y/X)+\ln(X/G)$ and use $\ln(X_{ij}/G_{ij})=u_i+u_j$:
$$K(Y|G)-K(X|G)=K(Y|X)+\sum_{ij}(Y_{ij}-X_{ij})(u_i+u_j).$$
The last sum vanishes because $Y$ and $X$ have equal row and column sums, and $K(Y|X)\ge0$ with equality only for $Y=X$. A direct constrained minimisation for four facets reproduced the scaled matrix within $1.1\times10^{-10}$.

## Two iterations

**Safe step.** Change $u$ by $\delta$. Since $e^{\delta_i+\delta_j}\le\tfrac12(e^{2\delta_i}+e^{2\delta_j})$,
$$\phi(u+\delta)\le\tfrac12\sum_ir_ie^{2\delta_i}-\sum_ia_i(u_i+\delta_i).$$
The right side is smallest at $r_ie^{2\delta_i}=a_i$, which is the update
$$d_i\leftarrow d_i\sqrt{a_i/r_i}. \tag{5}$$
Inserting this $\delta_i=\tfrac12\ln(a_i/r_i)$ and subtracting from $\phi(u)=\tfrac12\sum r_i-\sum a_iu_i$ shows that $\phi$ falls by at least
$$\tfrac12\sum_i\left[r_i-a_i+a_i\ln(a_i/r_i)\right]\ge0 .$$
If a scaling exists, $\phi$ is bounded below, so these drops tend to zero and $r\to a$. The $s_{ij}$ remain bounded, and every limit point is a scaling with the right row sums. By uniqueness the iterates $X$ converge to the solution.

Near the solution let $u=u^*+\eta$. Then $\ln(r_i/a_i)\approx\eta_i+(F\eta)_i$, and (5) gives
$$\eta\leftarrow\eta-\tfrac12(\eta+F\eta)=\tfrac12(I-F)\eta .$$
The eigenvalues $\lambda$ of $F$ are real, because $F$ is similar to a symmetric matrix, and lie in $[-1,1]$, because its rows sum to one. Without bipartite components $\lambda_{\min}>-1$, and the slowest error shrinks by $(1-\lambda_{\min})/2$ per step. In a bipartite component the mode with $\lambda=-1$ leaves $X$ unchanged, and the next eigenvalue sets the rate. In a deep trench, $\eta=+1$ on one wall and $-1$ on the other is nearly reversed by $F$, since the walls mostly see each other. Hence $\lambda_{\min}$ is close to $-1$ and convergence is slow.

Omitting the square root, $d_i\leftarrow a_i/(Gd)_i$, is unsafe: it maps $c\,d^*$ to $d^*/c$ and then back to $c\,d^*$. For $c=2$ the relative row errors alternate between $2^2-1=3$ and $1-2^{-2}=0.75$.

**Newton step.** Solve
$$[X+\mathrm{diag}(r)]\,\delta=a-r, \tag{6}$$
and halve the step until $\phi$ decreases sufficiently. Without bipartite components the matrix is positive definite. Each step costs a linear solve, but for moderate noise few steps are needed from the start $d_i=1$. A poor start, or areas close to the limit of existence, takes more.

**Failure.** Let $a=(1,1,a_3)$ with all three links of $G$ equal to one. By symmetry $d=(p,p,q)$, with $r_1=p(p+q)$ and $r_3=2pq$. For $x=p/q$, (5) gives
$$x'=\frac{x\sqrt{2/a_3}}{\sqrt{1+x}},\qquad p'q'=\sqrt{\frac{a_3}{2(1+x)}} .$$

- For $a_3=2$ the triangle is flat, and (1) demands $X_{12}=0$ although the link is present. Here $1/x'\approx1/x+\tfrac12$, so $x\approx2/k$ after $k$ steps, and the link $p'^2=x/(1+x)$ also decays as $2/k$. After 10,000 steps it was $2.0\times10^{-4}$. The row sums converge, but no finite positive scaling exists.
- For $a_3=3$ no enclosure exists. Now $x\to0$ and $r_1\to pq\to\sqrt{3/2}$, which leaves a permanent error of 22.5 % of $a_1$.

## Error analysis for small noise

Let $G=X^0+E$, where $X^0$ is exact, $F^0$ is its view-factor matrix, and $E$ is a small symmetric error on the links of $X^0$. To first order
$$X=X^0+E+C,\qquad C_{ij}=(\delta_i+\delta_j)X^0_{ij}. \tag{7}$$
The row sums of $E+C$ must vanish. With $A=\mathrm{diag}(a)$ and $b_i=\sum_jE_{ij}$ this means $(A+X^0)\delta=-b$. For row normalisation, let $\varepsilon_i=b_i/a_i$; (4) becomes $Y_{ij}-Y_{ji}\approx X^0_{ij}(\varepsilon_j-\varepsilon_i)$. When the noise was halved, the remainders beyond both formulas fell by a factor 4.00, as second-order terms must.

Measure errors by $\|Z\|^2=\sum_{i<j}Z_{ij}^2/X^0_{ij}$ over the links. For flat facets the diagonals vanish, and
$$\sum_{i<j}\frac{(E+C)_{ij}C_{ij}}{X^0_{ij}}=\sum_{i<j}(E+C)_{ij}(\delta_i+\delta_j)=\sum_i\delta_i\sum_j(E+C)_{ij}=0 .$$
Hence $\|E\|^2=\|E+C\|^2+\|C\|^2$: to first order the repair cannot increase the error in this norm.

For ray counts the gain can be computed. Launch $M_i=\rho a_i$ rays from facet $i$, let $n_{ij}$ of them hit $j$, and pool both directions:
$$G_{ij}=\frac{n_{ij}+n_{ji}}{2\rho}. \tag{8}$$
The outgoing total of each facet is fixed, so $b$ fluctuates only through the incoming counts. Multinomial statistics and reciprocity give them the covariance $\rho A[I-(F^0)^2]$, hence $\mathrm{Cov}(b)=A[I-(F^0)^2]/(4\rho)$. Since $\|C\|^2=\delta^T(A+X^0)\delta=b^T(A+X^0)^{-1}b$ and $A+X^0=A(I+F^0)$,
$$\langle\|C\|^2\rangle=\frac{\mathrm{tr}(I-F^0)}{4\rho}=\frac{N}{4\rho}.$$
The factor $I+F^0$ has cancelled, so the nearly singular wall mode does not inflate the correction $C$ in this norm, although it does widen the spread of the factors $\delta$. The variance of $G_{ij}$ is $X^0_{ij}(2-F^0_{ij}-F^0_{ji})/(4\rho)$. Summing over $L$ links gives $\langle\|E\|^2\rangle=(2L-N)/(4\rho)$. The repair removes the fraction $N/(2L-N)$ of the mean squared error; the rest already satisfies the constraints, so the repair leaves it, while more rays reduce it as $1/\rho$.

## Consequences for transport

Let facet 0 be the opening of a feature, emitting unit flux, $J_0=1$. The flux arriving at facet $i$ is $\sum_ja_jF_{ji}J_j/a_i$, which reciprocity turns into $\Gamma_i=\sum_jF_{ij}J_j$. This second form is used below for every matrix, including those that break reciprocity. Wall facets re-emit $J_i=(1-\beta)\Gamma_i$ diffusely, with sticking probability $\beta$. The uptake is $\sum_{i>0}a_i(\Gamma_i-J_i)$ and the net inflow is $a_0(J_0-\Gamma_0)$. Their difference is
$$\sum_ia_i(\Gamma_i-J_i)=\sum_j(c_j-a_j)J_j,\qquad c_j=\sum_ia_iF_{ij}. \tag{9}$$
Closure and reciprocity together give $c_j=a_j$, so molecules are conserved.

The limit $\beta\to0$ separates the two constraints. With closure, $J=1$ everywhere solves the equations, as equilibrium requires. Closure also gives $\sum_j(c_j-a_j)=0$, so $J_j$ in (9) may be replaced by $J_j-1$, which is of order $\beta$. The balance defect then vanishes along with the uptake, and their ratio generally stays finite. A symmetric matrix without closure generally keeps a finite defect, whose ratio to the uptake grows as $1/\beta$.

## A trench with ray-traced factors

The trench is 100 nm wide and 1000 nm deep, with $\beta=0.01$. The opening is one facet, each wall has 20 facets and the bottom two, so $N=43$. Exact exchange areas follow from (1). For a convex quadrilateral $PQRS$, remove from side $PQ$ what goes to its two neighbours, each found from a triangle:
$$X_{PQ,RS}=PQ-\tfrac12(PQ+QR-PR)-\tfrac12(PQ+SP-QS)=\tfrac12(PR+QS-QR-SP).$$

With $\rho=20$ rays per nm, 44,000 rays were traced. Of 522 true links, 30 received no count. Scaling cannot restore them, but the linear programme gave a margin of 1.25 nm, so a positive scaling exists. Pooling left closure errors up to 3.8 % of a facet's area. Row normalisation then produced reciprocity defects up to 6.1 % of the pooled entry. The scaling factors lay between 0.94 and 1.06.

Newton's method needed 3 steps. The safe step needed 523 to reach a relative row error of $10^{-10}$. With $\lambda_{\min}=-0.936$ the predicted factor is $(1+0.936)/2=0.968$, as observed.

The exact matrix for these 50 nm facets gives a bottom flux of 0.688 of the opening flux. The repaired matrix gave 0.679, the raw rays 0.681: in this run the repair did not bring the flux closer. Over 200 noisy matrices with the same number of rays, the root-mean-square results were:

| Matrix | Bottom-flux error | Balance defect / exact uptake |
|---|---|---|
| raw rays | 1.04 % | 3.2 % |
| pooled | 2.24 % | 2.8 % |
| row-normalised | 0.62 % | 0.98 % |
| scaled | 0.58 % | about $10^{-10}$ % |

With the second flux form, the clear gain over row normalisation is conservation. With the first form, $\sum_ja_jF_{ji}J_j/a_i$, closure alone conserves molecules, so the raw and row-normalised matrices have no balance defect. They then lose the equilibrium $J=1$ at $\beta=0$, and their bottom-flux errors rise to about 5 % and 1.5 %. Only the scaled matrix keeps conservation and equilibrium together and gives the same answer in both forms. The flux errors of the last two rows differ by about 7 %. Each has a sampling uncertainty of roughly $1/\sqrt{2\cdot200}=5$ %, but both rows use the same noisy matrices, so their errors are correlated. Judging the difference requires a comparison matrix by matrix, which the table does not show. The error analysis predicts a modest gain in the matrix: $43/(1044-43)=4.3$ % of the weighted squared error. In the unweighted norm, where large links count more, the relative error fell from 5.2 % (pooled) to 4.8 %.

The parameters are rough values for atomic layer deposition of In$_2$O$_3$ from trimethylindium at 473 K, with 0.01 Torr precursor in 1 Torr total pressure. If all gas molecules are given the precursor's diameter, 0.6 nm, the mean free path is about 31 µm, some 300 trench widths. A light carrier gas such as helium can more than halve this value, but the path still far exceeds the width and depth of the trench, so neglecting gas collisions is a fair first approximation. A flight averages about 200 nm, however, so roughly 1 % of flights end in a collision, and a change of the bottom flux of order 1 %, comparable with the ray noise, is not excluded. The transit time scale of 40 ns is far below the 1.2 ms needed to fill 10 % of the sites at the opening flux, so the flux is quasi-steady. Constant sticking is the assumption that a real pulse breaks: with half the sites filled everywhere, taken as half the sticking, the bottom flux rises from 0.69 to 0.82. After 100 cycles at 0.05 nm per cycle the 90 nm trench gives 0.65. Facets of 10 nm lower the original value by 0.35 %, to 0.685, and finer facets leave these three digits unchanged. This discretisation shift is more than half the ray error of the scaled matrix. Thermal decomposition, surface diffusion, specular re-emission and the trench ends are not included. For these numbers site filling outweighs the ray noise, which the repair makes consistent but does not remove. The full set of values is in the numerical output below.

## Numbers as computed

```
Triangle areas (arb. units): [3. 4. 5.]
Triangle noisy G12 G13 G23: 1.1 1.9 3.2
Triangle noisy row sums: [3.  4.3 5.1]
Triangle scaling d: [1.01031 0.89981 1.04189]
Triangle repaired X12 X13 X23: [1. 2. 3.]
Triangle row-normalised a1F12, a2F21: 1.1000, 1.0233
Areas 1,1,2: link X12 after 10000 steps: 2.000e-04
Areas 1,1,3: lasting relative residual: 0.2247
KL minimiser minus scaling, 4 facets: 1.1e-10
Trench width, depth: 100, 1000 nm
Facets: 43; wall facet length 50 nm
Rays per nm: 20; total rays: 44000
Ray-count mean squared deviation/variance: 0.999
True links: 522; links without counts: 30
Existence margin from linear programme: 1.2500 nm
Raw rays: max reciprocity defect, links > 1 nm: 81.8 %
Pooled: max closure defect: 3.80 %
Row-normalised: max reciprocity defect: 6.12 %
Scaled: max closure defect: 5.7e-14
Scaling factors d, min and max: 0.9398, 1.0617
Newton steps: 3; safe steps to 1e-10: 523
Lowest eigenvalue of repaired F: -0.9363
Safe-step factor, theory and seen: 0.96816, 0.96816
Undamped iteration, last residuals: 0.750, 3.000
Error ratio on halving noise, scaled and row: 4.000, 4.000
Sticking probability: 0.01
Exact matrix: bottom flux/opening flux: 0.6877
Exact matrix: uptake/entering molecules: 0.1551
One run: bottom flux; balance defect (% of uptake); flux at beta=0
  raw rays: 0.6811; 2.04; 1.0000
  pooled: 0.6956; 3.89; 1.0232
  row-normalised: 0.6793; -0.223; 1.0000
  scaled: 0.6793; 9.64e-11; 1.0000
200 runs: bottom-flux bias, rms error (%); rms balance defect (%); rms matrix error (%)
  raw rays: 0.029, 1.044; 3.16; 7.388
  pooled: 0.818, 2.239; 2.81; 5.224
  row-normalised: 0.009, 0.619; 0.978; 5.048
  scaled: 0.036, 0.577; 1.17e-10; 4.809
Temperature 473 K; total pressure 1.0 Torr; precursor 0.01 Torr
Molar mass 160 g/mol; diameter 0.6 nm; sites 1.5 per nm2
Mean free path: 30.6 um; over width: 306
Arrival rate at opening: 1.277e+04 per nm2 per s
Transit time scale: 40.0 ns
Time to fill 10 % of sites at opening flux: 1.24 ms
Bottom flux with half the sites filled: 0.8169
Growth 0.05 nm/cycle, 100 cycles: width 90 nm, bottom flux 0.6505
Bottom flux with 10 nm facets: 0.6853
```
